# Distant neighbours in radiative heat conduction along a nanoparticle chain: a numerical check

```python
# Result under test: a chain with pair conductances G_n = G_1/n^6 has
#   K = d * sum n^2 G_n = zeta(4) * d * G_1   (heat current = -K dT/dx),
# i.e. 8.2 percent above the nearest-neighbour chain with the same G_1.
# d: spacing, n: neighbour index, k: phase of a temperature wave per spacing,
# a: polarizability volume of a particle, x = omega*distance/c.
# The program also sizes retardation, multiple scattering and heat leakage
# for silicon carbide spheres (rough typical material values).
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_continuous_lyapunov
from scipy.special import zeta

z2, z4, z6 = zeta(2), zeta(4), zeta(6)


def trapezoid(values, grid):
    return np.sum((values[..., 1:] + values[..., :-1]) * np.diff(grid), axis=-1) / 2


def inverse_power(distance, power):
    """distance**(-power), with zero on the diagonal."""
    result = np.zeros(distance.shape)
    mask = distance > 0
    result[mask] = distance[mask].astype(float) ** (-power)
    return result


def laplacian(conductance):
    return np.diag(conductance.sum(axis=1)) - conductance


def site_distance(count):
    sites = np.arange(count)
    return np.abs(sites[:, None] - sites[None, :])


# ---- bond counting across a cut, unit temperature step per spacing ----
left = np.arange(0, 1000)
right = np.arange(1, 1001)
bond = (left[:, None] + right[None, :]).astype(float)
cut_current = np.sum(bond * bond ** -6)
assert abs(cut_current - np.pi ** 4 / 90) < 1e-8

# ---- relaxation rates of a ring against the closed polynomial ----


def rate(k):
    return z4 * k**2 - z2 * k**4 / 12 + np.pi * k**5 / 120 - k**6 / 720


ring_size = 400
straight = site_distance(ring_size)
ring = inverse_power(np.minimum(straight, ring_size - straight), 6)
ring_rates = np.linalg.eigvalsh(laplacian(ring))
phases = 2 * np.pi * np.arange(ring_size) / ring_size
assert np.allclose(ring_rates, np.sort(rate(phases)), rtol=1e-6, atol=1e-10)


def gain(k):
    return rate(k) / (2 - 2 * np.cos(k))


# ---- finite chain, end particles held at temperatures 1 and 0 ----


def chain_resistance(count):
    matrix = laplacian(inverse_power(site_distance(count), 6))
    temperature = np.zeros(count)
    temperature[0] = 1
    temperature[1:-1] = np.linalg.solve(matrix[1:-1, 1:-1], -matrix[1:-1, 0])
    return 1 / (matrix[0] @ temperature)


r10, r200, r400 = [chain_resistance(m) for m in (10, 200, 400)]
resistance_slope = (r400 - r200) / 200
assert abs(resistance_slope * z4 - 1) < 1e-5
end_term = r400 - 399 / z4

# ---- leaky chain: second moment of the response is 2*(healing length)^2 ----
leak = 0.01
count = 801
matrix = laplacian(inverse_power(site_distance(count), 6)) + leak * np.eye(count)
source = np.zeros(count)
source[count // 2] = 1
response = np.linalg.solve(matrix, source)
offset = np.arange(count) - count // 2
second_moment = np.sum(offset**2 * response) / np.sum(response)
assert abs(second_moment / (2 * z4 / leak) - 1) < 1e-4

# ---- dipole field: closed forms against derivatives of exp(ikr)/r ----


def dipole_fields(r, wave):
    """Field at a point on the axis, for a dipole along / across the axis."""
    x = wave * r
    phase = np.exp(1j * x) / r**3
    return 2 * (1 - 1j * x) * phase, -(1 - 1j * x - x**2) * phase


coords = sp.symbols("X Y Z", real=True)
radius_sym = sp.sqrt(sum(q**2 for q in coords))
wave_test = 0.4
green = sp.exp(sp.I * sp.Rational(2, 5) * radius_sym) / radius_sym
point = dict(zip(coords, (1, 2, 2)))
tensor = np.array([[complex(sp.N((sp.diff(green, p, q)
                    + (sp.Rational(4, 25) * green if p == q else 0)).subs(point)))
                    for q in coords] for p in coords])
axis = np.array([1, 2, 2]) / 3
along, across = dipole_fields(3.0, wave_test)
assert abs(axis @ tensor @ axis - along) < 1e-12
x_test = 3 * wave_test
trace_formula = 2 * (3 + x_test**2 + x_test**4) / 3.0**6
assert abs(np.sum(np.abs(tensor)**2) / trace_formula - 1) < 1e-10

# retarded conductivity sum at one frequency, up to a finite neighbour number
n_far = np.arange(1, 2001).astype(float)
along, across = dipole_fields(n_far, 0.3)
retarded_sum = np.sum(n_far**2 * (abs(along)**2 + 2 * abs(across)**2)) / 6
retarded_formula = z4 + 0.3**2 * z2 / 3 + 0.3**4 * 2000 / 3
assert abs(retarded_sum - retarded_formula) < 1e-4

# emission to free space: fluctuation road against Planck absorption road
along, across = dipole_fields(0.01, 1.0)
emission = 4 * (along + 2 * across).imag / (2 * np.pi)
planck_absorption = (1 / np.pi**2) * 4 * np.pi
assert abs(emission / planck_absorption - 1) < 1e-4

# ---- transmissivity with multiple scattering, tested on oscillators ----


def transmissivity(a, coupling, start):
    """4 (Im a)^2 |C (1 - a C)^-1|^2 from particle start to all others."""
    size = len(coupling)
    unit = np.zeros((size, 1))
    unit[start] = 1
    system = np.eye(size) - a[:, None, None] * coupling
    dipoles = np.linalg.solve(system, np.broadcast_to(unit, (len(a), size, 1)))
    field = (coupling @ dipoles)[:, :, 0]
    return 4 * a.imag[:, None]**2 * np.abs(field)**2


damping = 0.1
coupling = 0.15 * inverse_power(site_distance(4), 3)
eye4, zero4 = np.eye(4), np.zeros((4, 4))
drift = np.block([[zero4, eye4], [coupling - eye4, -damping * eye4]])
noise = np.zeros((8, 8))
noise[4, 4] = 2 * damping
covariance = solve_continuous_lyapunov(drift, -noise)
heat_received = damping * np.diag(covariance)[5:]
freq = np.linspace(0, 20, 40001)
polar = 1 / (1 - freq**2 - 1j * damping * freq)
spectrum = transmissivity(polar, coupling, 0)[:, 1:]
heat_spectral = trapezoid(spectrum.T, freq) / (2 * np.pi)
assert np.allclose(heat_received, heat_spectral, rtol=1e-5)

# ---- silicon carbide spheres ----
temperature = 300.0
radius = 5e-9
spacing = 50e-9
dense_spacing = 20e-9
eps_inf = 6.7
per_cm = 2 * np.pi * const.c * 100
w_lo, w_to, w_damp = 970 * per_cm, 795 * per_cm, 5 * per_cm
heat_capacity_volume = 2.1e6
w_res = np.sqrt((eps_inf * w_lo**2 + 2 * w_to**2) / (eps_inf + 2))
eps_lossless = eps_inf * (w_lo**2 - w_res**2) / (w_to**2 - w_res**2)
assert abs(eps_lossless + 2) < 1e-10


def polarizability(w):
    """Polarizability volume divided by radius cubed."""
    shift = w**2 + 1j * w_damp * w
    eps = eps_inf * (w_lo**2 - shift) / (w_to**2 - shift)
    return (eps - 1) / (eps + 2)


def thermal_weight(w):
    half = const.hbar * w / (2 * const.k * temperature)
    return const.k * (half / np.sinh(half))**2 / (2 * np.pi)


def frequency_grid(points):
    low = -np.arcsinh(0.98 * w_res / w_damp)
    high = np.arcsinh(1.5 * w_res / w_damp)
    return w_res + w_damp * np.sinh(np.linspace(low, high, points))


w = frequency_grid(4001)
loss = polarizability(w).imag
pair_spectrum = 24 * thermal_weight(w) * loss**2 * (radius / spacing)**6
g1 = trapezoid(pair_spectrum, w)


def pair_integrand(u):
    loss_u = polarizability(u * w_res).imag
    return thermal_weight(u * w_res) / const.k * loss_u**2


pieces = [0.02, 0.9, 0.99, 1.0, 1.01, 1.1, 2.5]
g1_quad = sum(quad(pair_integrand, lo, hi, epsabs=0, epsrel=1e-8, limit=200)[0]
              for lo, hi in zip(pieces[:-1], pieces[1:]))
g1_quad *= 24 * const.k * w_res * (radius / spacing)**6
assert abs(g1 / g1_quad - 1) < 1e-4

k_chain = z4 * spacing * g1
kappa = k_chain / (np.pi * radius**2)
heat_capacity = heat_capacity_volume * 4 / 3 * np.pi * radius**3
diffusivity = k_chain * spacing / heat_capacity

# retardation, averaged over the pair spectrum
x = w * spacing / const.c
mean_x2 = trapezoid(pair_spectrum * x**2, w) / g1
mean_x4 = trapezoid(pair_spectrum * x**4, w) / g1
retarded_gain = mean_x2 * z2 / (3 * z4)
far_count = 0.01 * 3 * z4 / mean_x4

# leakage to surroundings by radiation and by nitrogen gas
leak_spectrum = 8 * thermal_weight(w) * (w * radius / const.c)**3 * loss
g_leak = trapezoid(leak_spectrum, w)
healing = np.sqrt(z4 * g1 / g_leak)
mean_energy = (quad(lambda v: v**5 / 2 * np.exp(-v**2 / 2), 0, 20)[0]
               / quad(lambda v: v**3 * np.exp(-v**2 / 2), 0, 20)[0])
assert abs(mean_energy - 2) < 1e-8
mass = 28 * const.atomic_mass
speed = np.sqrt(8 * const.k * temperature / (np.pi * mass))
gas_per_pascal = 3 * speed / (4 * temperature) * 4 * np.pi * radius**2
equal_pressure = g_leak / gas_per_pascal / const.torr

# ---- multiple scattering in the quasi-static coupled-dipole chain ----


def coupled_chain(distance, reach=40, points=301):
    """Conductances from the central particle to neighbours 1..reach."""
    grid = frequency_grid(points)
    a = polarizability(grid) * (radius / distance)**3
    inverse_cube = inverse_power(site_distance(2 * reach + 1), 3)
    total = (transmissivity(a, 2 * inverse_cube, reach)
             + 2 * transmissivity(a, -inverse_cube, reach))
    spectrum = total[:, reach + 1:] * thermal_weight(grid)[:, None]
    return trapezoid(spectrum.T, grid)


def factor(conductances):
    n = np.arange(1, len(conductances) + 1)
    return np.sum(n**2 * conductances) / conductances[0]


assert abs(factor(coupled_chain(40 * radius)) - z4) < 1e-3
results = []
for distance in (spacing, dense_spacing):
    base = coupled_chain(distance)
    mesh_shift = factor(coupled_chain(distance, points=601)) - factor(base)
    size_shift = factor(base) - factor(coupled_chain(distance, reach=30))
    assert abs(mesh_shift) < 1e-3 and abs(size_shift) < 1e-3
    pair_g1 = g1 * (spacing / distance)**6
    results.append((distance, base[0] / pair_g1, base[1] / base[0],
                    factor(base), factor(base) * base[0] / (z4 * pair_g1),
                    mesh_shift, size_shift))

# ---- printed numbers ----
print(f"zeta(4), conductivity factor: {z4:.6f}")
print(f"bond count across a cut: {cut_current:.6f}")
print(f"gain from all distant neighbours: {100 * (z4 - 1):.2f} percent")
print(f"gain from second neighbours alone: {100 / 16:.2f} percent")
print(f"second-neighbour share of the gain: {100 / 16 / (z4 - 1):.1f} percent")
print(f"zeta(6), total conductance factor: {z6:.6f}")
print(f"rate gain, wavelength 100 spacings: {gain(2 * np.pi / 100):.5f}")
print(f"rate gain, wavelength 10 spacings: {gain(2 * np.pi / 10):.5f}")
print(f"rate gain, wavelength 2 spacings: {gain(np.pi):.5f}")
print(f"resistance per added particle: {resistance_slope:.6f} /G_1")
print(f"1/zeta(4): {1 / z4:.6f}")
print(f"constant end term of resistance (length = number of spacings): {end_term:.5f} /G_1")
print(f"10-particle chain, gain in current: {9 / r10:.5f}")
print(f"SiC: temperature {temperature:.0f} K, radius {radius * 1e9:.0f} nm")
print(f"SiC: spacing {spacing * 1e9:.0f} nm")
print(f"SiC: high-frequency permittivity {eps_inf:.1f}")
print(f"SiC: LO, TO, damping {w_lo / per_cm:.0f}, {w_to / per_cm:.0f}, "
      f"{w_damp / per_cm:.0f} cm^-1")
print(f"SiC: heat capacity {heat_capacity_volume / 1e6:.1f} J/(cm^3 K)")
print(f"sphere resonance: {w_res / per_cm:.1f} cm^-1")
print(f"sphere resonance: {const.hbar * w_res / const.e:.4f} eV")
print(f"peak Im a / radius^3: {loss.max():.2f}")
print(f"pair conductance G_1: {g1:.3e} W/K")
print(f"chain coefficient K: {k_chain:.3e} W m/K")
print(f"K with nearest neighbours only: {spacing * g1:.3e} W m/K")
print(f"conductivity K/(pi radius^2): {kappa:.3e} W/(m K)")
print(f"heat capacity of one sphere: {heat_capacity:.3e} J/K")
print(f"relaxation time C/G_1: {heat_capacity / g1 * 1e3:.3f} ms")
print(f"thermal diffusivity: {diffusivity * 1e12:.3f} um^2/s")
print(f"omega d/c at resonance: {w_res * spacing / const.c:.4f}")
print(f"retardation, 1/n^4 term: {100 * retarded_gain:.4f} percent of K")
print(f"neighbours for 1 percent from 1/n^2 term: {far_count:.2e}")
print(f"radiative leakage per sphere: {g_leak:.3e} W/K")
print(f"leakage / G_1: {g_leak / g1:.3e}")
print(f"healing length: {healing:.1f} spacings")
print(f"healing length: {healing * spacing * 1e6:.2f} um")
print(f"N2 pressure, gas leak = radiative leak: {equal_pressure:.2e} Torr")
for distance, g_ratio, second, fac, k_ratio, mesh, size in results:
    print(f"coupled dipoles, spacing {distance * 1e9:.0f} nm "
          f"(radius/spacing)^2 = {(radius / distance)**2:.4f}")
    print(f"  G_1 / pairwise G_1 (last digit not converged): {g_ratio:.4f}")
    print(f"  G_2 / G_1: {second:.5f} (pairwise {1 / 64:.5f})")
    print(f"  factor sum n^2 G_n / G_1: {fac:.4f}")
    print(f"  K / pairwise K (last digit not converged): {k_ratio:.4f}")
    print(f"  factor shift, mesh: {mesh:.1e}, chain length: {size:.1e}")
print("no test failed")
```

Output:

```
zeta(4), conductivity factor: 1.082323
bond count across a cut: 1.082323
gain from all distant neighbours: 8.23 percent
gain from second neighbours alone: 6.25 percent
second-neighbour share of the gain: 75.9 percent
zeta(6), total conductance factor: 1.017343
rate gain, wavelength 100 spacings: 1.08214
rate gain, wavelength 10 spacings: 1.06920
rate gain, wavelength 2 spacings: 1.00145
resistance per added particle: 0.923938 /G_1
1/zeta(4): 0.923938
constant end term of resistance (length = number of spacings): 0.10578 /G_1
10-particle chain, gain in current: 1.06891
SiC: temperature 300 K, radius 5 nm
SiC: spacing 50 nm
SiC: high-frequency permittivity 6.7
SiC: LO, TO, damping 970, 795, 5 cm^-1
SiC: heat capacity 2.1 J/(cm^3 K)
sphere resonance: 932.7 cm^-1
sphere resonance: 0.1156 eV
peak Im a / radius^3: 17.59
pair conductance G_1: 2.820e-15 W/K
chain coefficient K: 1.526e-22 W m/K
K with nearest neighbours only: 1.410e-22 W m/K
conductivity K/(pi radius^2): 1.943e-06 W/(m K)
heat capacity of one sphere: 1.100e-18 J/K
relaxation time C/G_1: 0.390 ms
thermal diffusivity: 6.939 um^2/s
omega d/c at resonance: 0.0293
retardation, 1/n^4 term: 0.0435 percent of K
neighbours for 1 percent from 1/n^2 term: 4.41e+04
radiative leakage per sphere: 2.676e-18 W/K
leakage / G_1: 9.491e-04
healing length: 33.8 spacings
healing length: 1.69 um
N2 pressure, gas leak = radiative leak: 5.37e-05 Torr
coupled dipoles, spacing 50 nm (radius/spacing)^2 = 0.0100
  G_1 / pairwise G_1 (last digit not converged): 0.9977
  G_2 / G_1: 0.01657 (pairwise 0.01562)
  factor sum n^2 G_n / G_1: 1.0865
  K / pairwise K (last digit not converged): 1.0015
  factor shift, mesh: -1.1e-14, chain length: 6.8e-06
coupled dipoles, spacing 20 nm (radius/spacing)^2 = 0.0625
  G_1 / pairwise G_1 (last digit not converged): 0.6127
  G_2 / G_1: 0.12866 (pairwise 0.01562)
  factor sum n^2 G_n / G_1: 1.8100
  K / pairwise K (last digit not converged): 1.0247
  factor shift, mesh: -4.1e-12, chain length: 1.3e-05
no test failed
```
